# Mixed-radix Cooley-Tukey factorization and the 5 N log2 N operation count

## The form of the answer from translation symmetry

A periodic grid of $N=N_1N_2$ points is mapped onto itself by a translation of $N_2$ grid steps. Under this translation the points fall into $N_2$ interleaved subgrids, each a periodic grid of $N_1$ points. A Fourier transform that uses this symmetry passes every point through one transform of length $N_1$ and one of length $N_2$. Suppose that the work per point, $u$, is then additive:

$$u(N_1N_2)=u(N_1)+u(N_2).$$

For $N=p^m$ this gives $u(N)=m\,u(p)$. Since $m=\log_2N/\log_2p$, the total work is

$$N\,u(N)=\frac{u(p)}{\log_2 p}\,N\log_2N .$$

Symmetry thus suggests the form $N\log_2N$. It remains to show that a transform can be split in this way, that the work per point is additive once the phase factors joining the two parts are counted, and that $u(2)=5$.

## Conventions and theorem

For complex data $x_0,\dots,x_{N-1}$ and a fixed sign $\sigma=\pm1$, define

$$X_k=\sum_{n=0}^{N-1}x_n\,\omega_N^{nk},\qquad \omega_N=e^{2\pi i\sigma/N},\qquad k=0,\dots,N-1. \tag{1}$$

Work is counted in real additions, subtractions and multiplications of data. A complex addition costs 2. A complex multiplication, $(a+ib)(c+id)=(ac-bd)+i(ad+bc)$, costs 4 products and 2 sums, hence 6. Tables of phase factors, data movement, exchange of real and imaginary parts, and sign changes absorbed into later additions are free. An overall normalization factor is not counted.

Evaluated as it stands, (1) needs $N^2$ complex multiplications and $N(N-1)$ complex additions:

$$6N^2+2N(N-1)=8N^2-2N. \tag{2}$$

**Theorem.** Let $N=r_1r_2\cdots r_s$ with primes $r_i$, and let a transform of prime length $r$ cost $T(r)$ operations. Define $u(r)=[T(r)+6(r-1)]/r$.

(a) For any $N=N_1N_2$, coprime or not, (1) equals $N_2$ transforms of length $N_1$, a multiplication by the twiddle factors $\omega_N^{n_2k_1}$, and $N_1$ transforms of length $N_2$.

(b) Applied recursively, with multiplications by unit twiddles left out, this scheme costs
$$T(N)=U(N)-6(N-1),\qquad U(N)=N\sum_{i=1}^{s}u(r_i), \tag{3}$$
whatever the order of the factors. $U(N)$ is the nominal count, in which every output of a small transform except the one with $k_1=0$ is charged a full twiddle multiplication, even where its twiddle equals 1.

(c) For $N=2^m$, $U(N)=5N\log_2N$.

(d) A three-dimensional transform on $N=N_aN_bN_c$ points, done axis by axis, has the same nominal count $U(N)$ as a one-dimensional transform of length $N$. If all three lengths are powers of two, this is $5N\log_2N$.

## Lemma 1: the factorization

Write the two indices as

$$n=N_2n_1+n_2,\qquad k=k_1+N_1k_2, \tag{4}$$

with $0\le n_1,k_1<N_1$ and $0\le n_2,k_2<N_2$. The first equation is division of $n$ by $N_2$ with remainder $n_2$; the second is division of $k$ by $N_1$ with remainder $k_1$. Quotient and remainder are unique, so each pair labels one index and each index has one pair. No common-divisor condition enters.

The product of the indices is

$$nk=N_2n_1k_1+N_1N_2\,n_1k_2+n_2k_1+N_1n_2k_2 .$$

The second term is a multiple of $N$ and contributes $\omega_N^{Nn_1k_2}=1$. In the first and last terms, $\omega_N^{N_2}=\omega_{N_1}$ and $\omega_N^{N_1}=\omega_{N_2}$. Therefore

$$X_{k_1+N_1k_2}=\sum_{n_2=0}^{N_2-1}\omega_{N_2}^{n_2k_2}\left[\omega_N^{n_2k_1}\sum_{n_1=0}^{N_1-1}\omega_{N_1}^{n_1k_1}\,x_{N_2n_1+n_2}\right]. \tag{5}$$

The inner sum is a transform of length $N_1$ for each of the $N_2$ values of $n_2$. The outer sum is a transform of length $N_2$ for each of the $N_1$ values of $k_1$. This proves (a). $\square$

The twiddle factor has a direct meaning. The subgrid labelled $n_2$ is displaced from the origin by $n_2$ steps, and a displacement multiplies a Fourier coefficient by a phase. The part of that phase which depends on $k_1$ is the twiddle; the part which depends on $k_2$ is the kernel of the outer transform.

**A six-point case.** Take $\sigma=-1$, $N_1=2$, $N_2=3$ and $x=(1,2,0,-1,1,3)$. The inner transforms combine $x_{n_2}$ with $x_{n_2+3}$:

- for $k_1=0$ the sums are $(0,3,3)$;
- for $k_1=1$ the differences are $(2,1,-3)$.

The twiddles for $k_1=1$ are $1$, $0.5-0.8660i$ and $-0.5-0.8660i$. They turn the differences into

$$(2,\;\;0.5-0.8660i,\;\;1.5+2.5981i).$$

Their sum is the $k_2=0$ output, $X_1=4+1.7321i$. For $k_2=1$ the second and third entries are multiplied by $\omega_3=-0.5-0.8660i$ and $\omega_3^2=-0.5+0.8660i$, which gives $-1$ and $-3$. Hence $X_3=2-1-3=-2$. Definition (1) gives the same value, $1-2+0+1+1-3=-2$. The remaining outputs are $X_5=4-1.7321i$, $X_0=6$ and $X_2=X_4=-3$.

## Lemma 2: additivity of the work per point

A twiddle in (5) equals 1 when $n_2k_1$ is a multiple of $N$. Since

$$0\le n_2k_1\le(N_2-1)(N_1-1)<N,$$

this requires $n_2=0$ or $k_1=0$. The other $(N_1-1)(N_2-1)$ twiddles are charged 6 operations each:

$$T(N_1N_2)=N_2T(N_1)+N_1T(N_2)+6(N_1-1)(N_2-1). \tag{6}$$

Now set $U(M)=T(M)+6(M-1)$ for every length $M$ and insert $T(M)=U(M)-6(M-1)$ on the right of (6):

$$\begin{aligned}
U(N_1N_2)&=N_2U(N_1)+N_1U(N_2)\\
&\quad+6\big[-N_2(N_1-1)-N_1(N_2-1)\\
&\qquad\;\;+(N_1-1)(N_2-1)+N_1N_2-1\big].
\end{aligned}$$

The bracket, multiplied out, is

$$-N_1N_2+N_2-N_1N_2+N_1+N_1N_2-N_1-N_2+1+N_1N_2-1=0 .$$

Dividing by $N_1N_2$ gives

$$\frac{U(N_1N_2)}{N_1N_2}=\frac{U(N_1)}{N_1}+\frac{U(N_2)}{N_2}. \tag{7}$$

This is the additivity assumed at the start. Splitting off one prime at a time gives $U(N)/N=\sum_iu(r_i)$, and a sum does not depend on the order of its terms. This is (3).

It remains to identify $U$ with the nominal count. Let $C(N)$ be the cost when, in each transform of length $r$, all outputs with $k_1\ne0$ are charged a twiddle multiplication, including those with $n_2=0$. Splitting off $r$ and writing $M=N/r$,

$$C(N)=M\,T(r)+6(r-1)M+r\,C(M),\qquad C(1)=0 .$$

Division by $N=rM$ gives $C(N)/N=u(r)+C(M)/M$. Repeating this down to $M=1$ yields $C(N)=N\sum_iu(r_i)=U(N)$, which proves (b). $\square$

## The radix-2 coefficient

The transform of length 2 is $X_0=x_0+x_1$, $X_1=x_0-x_1$: two complex additions, so $T(2)=4$. With one twiddle multiplication this small transform, called a butterfly, costs $4+6=10$ operations for two points. Hence $u(2)=5$, and for $N=2^m$

$$U(N)=5Nm=5N\log_2N,\qquad T(N)=5N\log_2N-6(N-1). \tag{8}$$

This proves (c). In other words, there are $\log_2N$ stages of $N/2$ butterflies at 10 operations each. $\square$

For $N=1024$ the nominal count is $5\cdot1024\cdot10=51200$. Leaving out unit twiddles removes $6\cdot1023=6138$ operations and leaves 45062. The direct sum needs 8386560. The relative overcount by the nominal formula is close to $6/(5\log_2N)$ of the nominal value for large $N$, so it vanishes only logarithmically.

**Remark: not a lower bound.** For $N=4$ the nominal count is 40, and 22 operations remain without unit twiddles. The one remaining twiddle is $\omega_4=\pm i$. Multiplication by it exchanges real and imaginary parts with a sign change, which is free under the present conventions, so 16 operations suffice.

## Other radices

For an odd prime $r$, put $h=(r-1)/2$ and, for $j=1,\dots,h$,

$$s_j=x_j+x_{r-j},\qquad d_j=x_j-x_{r-j},\qquad \theta_{jk}=2\pi jk/r .$$

Because $\omega_r^{(r-j)k}=\omega_r^{-jk}$, the terms $j$ and $r-j$ of (1) combine to

$$x_je^{i\sigma\theta_{jk}}+x_{r-j}e^{-i\sigma\theta_{jk}}=s_j\cos\theta_{jk}+i\sigma\,d_j\sin\theta_{jk}.$$

Replacing $k$ by $r-k$ keeps the cosine and reverses the sine. One pair of sums therefore serves two outputs:

$$E_k=x_0+\sum_{j=1}^hs_j\cos\theta_{jk},\qquad O_k=\sum_{j=1}^hd_j\sin\theta_{jk},$$

$$X_k=E_k+i\sigma O_k,\qquad X_{r-k}=E_k-i\sigma O_k,\qquad k=1,\dots,h.$$

The operations are as follows.

- All $s_j$ and $d_j$: $2h$ complex additions, $4h$ operations.
- $X_0=x_0+\sum_js_j$: $h$ complex additions, $2h$ operations.
- Each $E_k$: $h$ products of a real and a complex number and $h$ complex additions, $4h$ operations.
- Each $O_k$: $h$ such products and $h-1$ complex additions, $4h-2$ operations.
- Each pair $X_k,X_{r-k}$: two complex additions, 4 operations.

With $h$ values of $k$ the total is

$$T(r)=6h+h(8h+2)=8h(h+1)=2(r^2-1), \tag{9}$$

and therefore

$$u(r)=\frac{2(r-1)(r+1)+6(r-1)}{r}=\frac{2(r-1)(r+4)}{r}. \tag{10}$$

The coefficient that replaces 5 in $5N\log_2N$ is $u(r)/\log_2r$. It is 5.89 for $r=3$, 6.20 for $r=5$ and 6.72 for $r=7$. These values belong to this short transform; another algorithm for length $r$ changes $T(r)$ but not (3).

For a mixed length, $U(N)/(N\log_2N)=\sum_iu(r_i)/\sum_i\log_2r_i$ is an average of the single-prime coefficients with weights $\log_2r_i$. For lengths built from 2, 3 and 5 it lies between 5 and 6.20. Thus $5N\log_2N$ is a derived nominal count for radix 2, and a convention for quoting work at other lengths.

By (10), $u(r)$ grows as $2r$, so in this scheme the work per point is of the order of $\sum_i r_i$. The $N\log N$ scaling holds while that sum stays of order $\log N$, which bounded prime factors guarantee, and it is lost when a prime factor grows faster than $\log N$. This is a limit of the short transform (9), not a lower bound on the cost of (1). If $N$ is itself an odd prime, (5) offers no useful splitting, and (9) gives $2(N^2-1)$: a smaller prefactor than in (2), but still quadratic growth.

## Three dimensions

In a plane-wave calculation with an orthorhombic cell of edges $L_a$, the wave vectors have components $G_a=2\pi g_a/L_a$ and the grid points are $r_a=L_aj_a/N_a$, with integers $g_a$ and $j_a$. Up to normalization, the orbital on the grid is

$$\psi_{j}=\sum_{g}c_{g}\prod_{a=1}^{3}e^{2\pi i\,g_aj_a/N_a}. \tag{11}$$

A negative $g_a$ is stored at $g_a+N_a$, which changes the phase by a multiple of $2\pi$. The kernel is a product, so the three sums can be done one after another. Along axis $a$ there are $N/N_a$ lines of length $N_a$, and the nominal cost is

$$\sum_{a=1}^3\frac{N}{N_a}\,U(N_a)=N\sum_{a=1}^3\;\sum_{r|N_a}u(r)=U(N), \tag{12}$$

where the inner sum runs over the prime factors of $N_a$ with repetition. The last step holds because the prime factors of the three lengths, taken together, are those of $N$. For powers of two the sum is $5N(\log_2N_a+\log_2N_b+\log_2N_c)=5N\log_2N$. This proves (d). $\square$

Without unit twiddles, each line saves $6(N_a-1)$ operations, so that

$$T_{3D}=U(N)-6\sum_{a=1}^3\left(N-\frac{N}{N_a}\right). \tag{13}$$

An $8\times4\times16$ grid and a line of 512 points both have the nominal count 23040. Without unit twiddles the grid needs 15168 operations and the line 19974.

The difference has a structural origin. If the twiddle is deleted from (5), what remains is the two-dimensional transform of the array $x_{N_2n_1+n_2}$ with indices $n_1$ and $n_2$. A multidimensional transform is therefore a Cooley-Tukey scheme without twiddles between the axes. The nominal count charges for these missing factors as if they were present.

## A plane-wave grid

Take a cell of $10\times12\times15$ bohr and an orbital cutoff of 12.5 hartree. From $|G|^2/2\le12.5$ the largest allowed $|G|$ is $5\ \text{bohr}^{-1}$. The largest orbital indices are the integer parts of $5L_a/2\pi$, namely $m=(7,9,11)$, and the sphere holds 3799 plane waves.

The density $|\psi|^2$ contains differences of two orbital indices, from $-2m$ to $2m$ along each axis. Two indices are confused on the grid if they differ by a multiple of the number of points. Differences within this range reach $4m$, so $4m+1$ points per axis avoid confusion: $(29,37,45)$. The next lengths with factors 2, 3 and 5 are

$$30=2\cdot3\cdot5,\qquad40=2^3\cdot5,\qquad45=3^2\cdot5,\qquad N=54000 .$$

With 28 points on the first axis, indices $14$ and $-14$ coincide. The computed coefficient at $(14,0,0)$ is then the sum of the two true ones. For a real density these are complex conjugates, so the error is as large as the coefficient itself. For the random orbital used here both magnitudes are $2.70\times10^{-3}$.

These lengths hold for a sphere centred at $G=0$. For a Bloch orbital with $|k+G|^2/2\le12.5$ the sphere is shifted, and the indices along an axis can span up to the integer part of $10L_a/2\pi$, namely $(15,19,23)$. This calls for $(31,39,47)$ points, hence a grid such as $32\times40\times48$; on $30\times40\times45$ the density at zone-boundary $k$ is aliased along the first and third axes.

The grid contains the factor 2 four times, and the factors 3 and 5 three times each. The nominal work per point is

$$4(5)+3(9.3333)+3(14.4)=91.2,$$

and $91.2\cdot54000=4924800$ operations. The lines along the three axes number 1800, 1350 and 1200. By (13), leaving out unit twiddles saves $6(162000-4350)=945900$ operations and leaves 3978900.

The convention $5N\log_2N$ gives $4.245\times10^6$. The nominal count is 1.16 times this value and the count without unit twiddles 0.94 times. The closeness of the latter reflects two opposing effects: radices 3 and 5 cost more than the convention assumes, and the omitted unit twiddles cost less.

Powers of two would require $32\times64\times64=131072$ points and 8830976 operations without unit twiddles, 2.22 times the work on the chosen grid. Here the lower cost per point does not make up for the extra points. The size of this gain is particular to the cell: the minimum lengths 37 and 45 must both be rounded up to 64, and minimum lengths just below a power of two would remove most of the excess. It also depends on the counting rule: both counts charge 6 operations for twiddles equal to $\pm i$ or $-1$, which the conventions would allow to be free. Leaving these out as well gives 7700480 operations against 3830400 (best order of the factors), a ratio of 2.01. The direct sum (2) on the chosen grid would take $2.33\times10^{10}$ operations, about 5900 times the work of the fast transform. Most of this factor comes from the product form of (11), not from (5): plain sums (2) along each axis in turn cost $N\sum_a(8N_a-2)=49356000$ operations, 12.4 times the work of the fast transform. A direct sum restricted to the 3799 nonzero coefficients costs $1.64\times10^{9}$ operations, about 410 times.

These ratios compare arithmetic. They become ratios of running time only if arithmetic, rather than memory traffic, limits the speed and runs at the same rate in each case. The numerical check counts the operations of the fast transforms as they are performed and compares the transforms with explicit sums. The direct-sum counts for $N=1024$ and $N=54000$ are evaluated from (2), which the check confirms by counting for lengths up to 90; the count of 16 for $N=4$, the lengths for $k\ne0$, the ratio 2.01 and the axis-wise and restricted direct-sum counts are not part of the check.

## Numbers as computed

```
SIX-POINT TRANSFORM, sign -1, N1=2, N2=3 (dimensionless)
input x[0..5]: [1, 2, 0, -1, 1, 3]
inner sums, k1=0, n2=0,1,2: 0.0000+0.0000j  3.0000+0.0000j  3.0000+0.0000j
inner sums, k1=1, n2=0,1,2: 2.0000+0.0000j  1.0000+0.0000j  -3.0000+0.0000j
twiddles,   k1=1, n2=0,1,2: 1.0000+0.0000j  0.5000-0.8660j  -0.5000-0.8660j
twiddled,   k1=1, n2=0,1,2: 2.0000+0.0000j  0.5000-0.8660j  1.5000+2.5981j
outputs k=0,2,4 (k1=0): 6.0000+0.0000j  -3.0000+0.0000j  -3.0000+0.0000j
outputs k=1,3,5 (k1=1): 4.0000+1.7321j  -2.0000+0.0000j  4.0000-1.7321j
COST OF ONE PRIME FACTOR r (real operations)
r=2: T(r)=4, U(r)=10, U/r=5.0000, U/(r log2 r)=5.0000
r=3: T(r)=16, U(r)=28, U/r=9.3333, U/(r log2 r)=5.8887
r=5: T(r)=48, U(r)=72, U/r=14.4000, U/(r log2 r)=6.2017
r=7: T(r)=96, U(r)=132, U/r=18.8571, U/(r log2 r)=6.7170
RADIX-2 COUNTS (real operations)
N=4: nominal 40, unit twiddles skipped 22, direct sum 120
N=8: nominal 120, unit twiddles skipped 78, direct sum 496
N=1024: nominal 51200, unit twiddles skipped 45062, direct sum 8386560
3D grid (8, 4, 16), N=512: nominal 23040, skipped 15168
1D length 512: nominal 23040, skipped 19974
PLANE-WAVE GRID
cell edges: [10.0, 12.0, 15.0] bohr
orbital cutoff: 12.5 hartree; largest |G|: 5.0000 bohr^-1
plane waves in the sphere: 3799
largest orbital index per axis: [7, 9, 11]
least points per axis for the density: [29, 37, 45]
chosen grid: (30, 40, 45) factors: [[2, 3, 5], [2, 2, 2, 5], [3, 3, 5]]
total points N: 54000; log2 N: 15.7207
convention 5 N log2 N: 4244581 real operations
counted, unit twiddles charged: 4924800 real operations
counted, unit twiddles skipped: 3978900 real operations
charged count / convention: 1.1603
skipped count / convention: 0.9374
power-of-two grid: (32, 64, 64) total points: 131072
its 5 N log2 N, counted: 11141120 real operations
its count, unit twiddles skipped: 8830976 real operations
power-of-two / chosen grid, skipped counts: 2.2195
direct sum on chosen grid: 2.3328e+10 real operations
direct sum / skipped count: 5862.9
aliasing test grid: (28, 40, 45), density index (14, 0, 0)
|density coefficient|, direct: 2.7040e-03 (dimensionless)
|aliasing error| on short grid: 2.7040e-03 (dimensionless)
```
